# Why is the time to failure lognormal when damage multiplies, and when does its hazard peak?

I am modelling stress migration opens in narrow Al lines, and I have been told to use a lognormal lifetime with $\sigma =$ 1.5. The reason given is that damage grows by independent random proportional increments. I can see that the logarithm of the damage is then a sum, so that the damage at a fixed time tends to a lognormal law. I have three questions.

1. How does this make the *time to failure* lognormal, and what is its mean?
2. Why does the hazard rise and then fall?
3. At what age does the hazard peak, and what is it worth there?

---

## Answer

The time to failure becomes lognormal if the proportional increments act on the age at which each damage level is reached. With median $t_{50}$, the mean is $t_{50}e^{\sigma^2/2}$. The hazard has one maximum, at $t^*=t_{50}e^{\sigma z^*}$, where $z^*$ solves

$$\frac{\phi(z^*)}{1-\Phi(z^*)}=z^*+\sigma .$$

Here $\phi(z)=e^{-z^2/2}/\sqrt{2\pi}$ is the standard normal density, $\Phi(z)$ is its cumulative distribution, and $\ln$ is the natural logarithm. I write $Q(z)=1-\Phi(z)$ for the upper tail.

### 1. Lognormal damage is not yet a lognormal lifetime

Take first the reading in your question. Let the damage be multiplied by $1+\varepsilon_i$ in each time step of fixed length $\Delta$, with independent, identically distributed $\varepsilon_i>0$. Let $\ln(1+\varepsilon_i)$ have mean $a$ and finite standard deviation $b>0$. After $j$ steps

$$\ln D_j=\ln D_0+\sum_{i=1}^{j}\ln(1+\varepsilon_i),$$

and for large $j$ the central limit theorem makes $\ln D_j$ approximately normal, with mean $\ln D_0+ja$ and standard deviation $b\sqrt j$.

A line fails when its damage reaches $D_c$. Since the damage never decreases, failure by time $j\Delta$ is the same event as $D_j\ge D_c$. With $\Lambda=\ln(D_c/D_0)>0$, this gives

$$P(T\le j\Delta)\approx\Phi(y),\qquad y=\frac{ja-\Lambda}{b\sqrt j}.$$

A lognormal lifetime would require $y$ to be a straight line in $\ln j$. Treating $j$ as continuous, the slope is instead

$$\frac{dy}{d\ln j}=\frac{ja+\Lambda}{2b\sqrt j},$$

which varies with $j$. So a fixed time step gives lognormal damage at a given time, but not a lognormal time at a given damage. The premise about time has to be changed.

### 2. Premises that do give a lognormal lifetime

Let $D$ be the size of the void in a line, and let the line be open when $D$ reaches $D_c$. Divide the growth into $n$ stages that end at the levels

$$D_k=D_0\rho^k,\qquad k=1,\dots,n,\qquad \rho>1,\qquad D_n=D_c .$$

Each stage thus adds the same proportion $\rho-1$ to the damage. Let $t_k$ be the age at which the line reaches level $D_k$. The premises are:

- **Common start.** All lines have damage $D_0$ at the same age $t_0>0$.
- **Proportional waiting.** The time spent in stage $k$ is a random proportion of the age already reached: $t_k-t_{k-1}=\delta_k t_{k-1}$, with $\delta_k>0$.
- **Independence.** The $\delta_k$ are independent and identically distributed, and $Y_k=\ln(1+\delta_k)$ has mean $\mu$ and finite standard deviation $s>0$.
- **Many stages.** The number $n$ is large enough for the limiting law of the sum to be used in place of its law at finite $n$.

In stage $k$ the logarithm of the damage rises by $\ln\rho$ while the logarithm of the age rises by $Y_k$. The damage therefore grows on average as a power of the age within a stage, with the random exponent $\ln\rho/Y_k$.

### 3. From the product to the lognormal law

The second premise reads $t_k=(1+\delta_k)t_{k-1}$. Applying it $n$ times gives the time to failure $T=t_n$:

$$T=t_0\prod_{k=1}^{n}(1+\delta_k),\qquad \ln T=\ln t_0+\sum_{k=1}^{n}Y_k .$$

Consider the standardised sum

$$Z_n=\frac{\sum_k Y_k-n\mu}{s\sqrt n}.$$

Let $\chi(q)$ be the characteristic function of $(Y_k-\mu)/s$, a variable with mean 0 and variance 1. Then $\chi(q)=1-q^2/2+o(q^2)$ for small $q$. Independence turns the characteristic function of the sum into a product:

$$\left[\chi\!\left(\frac{q}{\sqrt n}\right)\right]^n=\left[1-\frac{q^2}{2n}+o\!\left(\frac1n\right)\right]^n\longrightarrow e^{-q^2/2}.$$

The limit is the characteristic function of the standard normal law, so by Lévy's continuity theorem $P(Z_n\le z)\to\Phi(z)$ for every $z$.

Now define

$$\ln t_{50}=\ln t_0+n\mu,\qquad \sigma=s\sqrt n .$$

By the fourth premise, $\ln T$ is treated as normal with mean $\ln t_{50}$ and standard deviation $\sigma$. Hence

$$F(t)=P(T\le t)=\Phi(z),\qquad z=\frac{\ln(t/t_{50})}{\sigma}.$$

At $t=t_{50}$ we have $z=0$ and $F=1/2$, so $t_{50}$ is the median. Since $dz/dt=1/(\sigma t)$, the density is

$$f(t)=\frac{dF}{dt}=\frac{\phi(z)}{\sigma t}.$$

Everything below follows from this law.

### 4. The mean

Substitute $t=t_{50}e^{\sigma z}$, for which $f(t)\,dt=\phi(z)\,dz$:

$$\langle T\rangle=\int_0^\infty t f(t)\,dt=t_{50}\int_{-\infty}^{\infty}e^{\sigma z}\phi(z)\,dz .$$

Completing the square in the exponent, $\sigma z-z^2/2=\sigma^2/2-(z-\sigma)^2/2$, gives

$$\langle T\rangle=t_{50}e^{\sigma^2/2}\int_{-\infty}^{\infty}\phi(z-\sigma)\,dz=t_{50}e^{\sigma^2/2}.$$

The mean exceeds the median for every $\sigma>0$. At the mean, $z=\sigma/2$, so the fraction of lines that survive to the mean lifetime is $Q(\sigma/2)$, which is less than one half.

This mean belongs to the lognormal law. It does not follow from convergence of $Z_n$ alone, as two choices of the stage law show.

- Let $Y_k$ be $\mu+s$ or $\mu-s$ with equal probability, where $\mu>s$. The mean of the product is $t_0e^{n\mu}(\cosh s)^n=t_{50}(\cosh s)^n$. If $n$ grows at fixed $\sigma=s\sqrt n$, then $n\ln\cosh(\sigma/\sqrt n)\to\sigma^2/2$, and the lognormal mean is recovered.
- Let $Y_k$ have the density $e^{-y}$ for $y>0$. Its variance is finite, so the central limit theorem holds. Yet the mean of $1+\delta_k=e^{Y_k}$ is $\int_0^\infty e^{y}e^{-y}\,dy$, which diverges, and the product has no finite mean at any $n$.

The fourth premise, which replaces the law of the sum by its limit, is therefore a real part of the result for the mean.

### 5. The hazard

The hazard $h(t)$ is the failure probability per unit time among lines that are still intact at age $t$. With the survival probability $S(t)=1-F(t)=Q(z)$,

$$h(t)=\lim_{\Delta t\to0}\frac{P(t<T\le t+\Delta t\mid T>t)}{\Delta t}=\frac{f(t)}{S(t)}=\frac{r(z)}{\sigma t},\qquad r(z)=\frac{\phi(z)}{Q(z)} .$$

Because $f=-dS/dt$, we also have $h=-d\ln S/dt$. Integration over a window of length $w$ gives the survival probability through that window for a line intact at its start:

$$\frac{S(t+w)}{S(t)}=\exp\left[-\int_t^{t+w}h(t')\,dt'\right].$$

To find the slope of $h$, use $\phi'=-z\phi$ and $Q'=-\phi$. The quotient rule gives

$$r'=\frac{\phi'}{Q}-\frac{\phi Q'}{Q^2}=-zr+r^2=r(r-z).$$

Written in terms of $z$, the logarithm of the hazard is $\ln h=\ln r(z)-\sigma z-\ln(\sigma t_{50})$. Therefore

$$\frac{d\ln h}{dz}=r(z)-z-\sigma .$$

Since $z$ increases with $t$, the hazard rises while $r(z)-z>\sigma$ and falls while $r(z)-z<\sigma$. A stationary point satisfies $r(z)=z+\sigma$, the condition stated at the top. It remains to show that there is one such point and that it is a maximum.

### 6. Why there is one maximum

Define $g(z)=r(z)-z$. I show that $g$ decreases strictly from $+\infty$ to 0.

Let $X$ be a standard normal variable, and condition on $X>z$. Integration by parts gives

$$\int_z^\infty x\phi(x)\,dx=\phi(z),\qquad \int_z^\infty x^2\phi(x)\,dx=z\phi(z)+Q(z).$$

Dividing by $Q(z)$ yields the conditional moments

$$E[X\mid X>z]=r,\qquad E[X^2\mid X>z]=1+zr .$$

The first moment shows that $r>z$, because every value in the average exceeds $z$. Hence $g>0$. The conditional variance is

$$\mathrm{Var}(X\mid X>z)=1+zr-r^2 ,$$

and it is positive because the conditioned variable is not a constant. Thus $r(r-z)<1$, and

$$g'(z)=r'-1=r(r-z)-1<0 .$$

So $g$ is strictly decreasing. Its limits are as follows.

- For $z\to-\infty$, $\phi\to0$ and $Q\to1$, so $r\to0$ and $g\to+\infty$.
- For $z>0$, the variance inequality gives $0<g<1/r<1/z$, so $g\to0$ as $z\to+\infty$.

Being continuous, $g$ takes each value $\sigma>0$ at one point $z^*$. Before it $d\ln h/dz=g-\sigma$ is positive, and after it negative. The hazard therefore rises up to $z^*$ and falls from there on, for every $\sigma>0$.

The hazard also vanishes at both ends. At early times $Q\to1$, and the identity $\phi(z)e^{-\sigma z}=e^{\sigma^2/2}\phi(z+\sigma)$ shows that $h\to0$ as $z\to-\infty$. At late times $r<z+1/z$, while the denominator $\sigma t$ grows as $e^{\sigma z}$, so again $h\to0$.

### 7. What the peak condition means

The function $g$ has a direct reading. Since $r=E[X\mid X>z]$, it is the mean excess of $X$ above $z$ among the survivors. With $\ln T=\ln t_{50}+\sigma X$,

$$E[\ln T-\ln t\mid T>t]=\sigma\,g(z).$$

At the peak $g=\sigma$, so

$$E\!\left[\ln\frac{T}{t^*}\;\middle|\;T>t^*\right]=\sigma^2 .$$

The hazard peaks at the age from which the surviving lines have, on average, a remaining logarithmic life of $\sigma^2$. In younger survivors this average is larger and the hazard is still rising. In older ones it is smaller and the hazard is falling.

### 8. Where the peak lies and how high it is

Because $r>0$, the condition $r=z^*+\sigma$ requires $z^*>-\sigma$. The density has its own maximum at $z=-\sigma$, since

$$\frac{d\ln f}{dz}=-z-\sigma .$$

The hazard thus peaks later than the density.

For an upper bound, suppose $z^*>0$. Then $\sigma=g(z^*)<1/z^*$, so $\sigma z^*<1$. For $z^*\le0$ this holds trivially. Together,

$$t_{50}e^{-\sigma^2}<t^*<e\,t_{50}.$$

The upper bound is approached as $\sigma\to0$. In that limit $z^*\to\infty$, because $g$ decreases to 0. Repeated integration by parts gives, for $z>0$,

$$Q(z)<\frac{\phi(z)}{z}\left(1-\frac1{z^2}+\frac3{z^4}\right),$$

and hence

$$1>z\,g(z)>\frac{1-3/z^2}{1-1/z^2+3/z^4}.$$

The right side tends to 1, so $\sigma z^*=z^*g(z^*)\to1$ and $t^*\to e\,t_{50}$.

The peak coincides with the median when $z^*=0$, which requires $\sigma=r(0)=\sqrt{2/\pi}$, or 0.798. Since $g$ is decreasing, a larger $\sigma$ gives a smaller $z^*$. Populations with $\sigma>\sqrt{2/\pi}$ therefore pass their hazard peak before half of the lines have failed.

Putting $r(z^*)=z^*+\sigma$ into the hazard gives its peak value:

$$h^*=\frac{z^*+\sigma}{\sigma t^*}=\frac{z^*+\sigma}{\sigma t_{50}}\,e^{-\sigma z^*}.$$

The fraction failed by then, $\Phi(z^*)$, depends on $\sigma$ alone. The median sets the time scale and leaves this fraction unchanged.

### 9. Numbers for your lines

Take a model population of narrow Al lines with your $\sigma=$ 1.5 and an assumed median time to open of $t_{50}=$ 20000 h. The results below are those of this model.

**Stages.** With an assumed $n=$ 25 stages, the spread per stage must be $s=\sigma/\sqrt n=$ 0.300. If the mean logarithmic factor per stage is assumed to be $\mu=$ 0.4, the common starting age is $t_0=t_{50}e^{-n\mu}=$ 0.908 h.

**Mean.** The ratio of mean to median is $e^{\sigma^2/2}=$ 3.08, so the mean lifetime is 6.16 × 10⁴ h. The fraction of lines that survive to this age is $Q(\sigma/2)$, or 22.7 %.

**Peak position.** Since $\sigma>\sqrt{2/\pi}$, the root lies between $-\sigma$ and 0. Solving $r(z)=z+\sigma$ numerically gives

$z^*=$ −1.314

and therefore

$t^*=t_{50}e^{\sigma z^*}=$ 2790 h.

By this age 9.44 % of the lines are open.

**Peak value.** The formula for $h^*$ gives 4.45 × 10⁻⁵ per hour. The table compares it with the hazard at other ages, including an early age of 200 h.

| Age | Time (h) | Hazard (1/h) |
|---|---|---|
| early | 200 | 1.20 × 10⁻⁵ |
| hazard peak | 2790 | 4.45 × 10⁻⁵ |
| median | 20000 | 2.66 × 10⁻⁵ |
| mean | 6.16 × 10⁴ | 1.44 × 10⁻⁵ |

**Risk in a window.** For a line intact at $t^*$, the probability of opening during the next 1000 h is $1-S(t^*+w)/S(t^*)$, or 4.33 %. For a line intact at the median age, the same window carries a probability of 2.59 %. The older survivor has the lower risk because the hazard falls at all ages beyond $t^*$.